# Interaction Energy and Bond Order in the Half-Filled Hubbard Dimer: test program

```python
"""Half-filled Hubbard dimer: least interaction energy at given bond order.

Result under test: W(g) = U*(1 - sqrt(1 - g^2))/2 for two electrons, U >= 0.
t: hopping (eV); U: on-site repulsion (eV)
g: bond order, sum over spin of <c1^dagger c2>
K: operator whose mean is Re g; D: total double occupancy operator
H = -2 t K + U D
Contrasts: restricted and unrestricted Hartree-Fock (RHF, UHF), and the
Dudarev term for separate sites or for one manifold holding both sites.
"""
from functools import reduce
import numpy as np
from scipy.optimize import minimize_scalar

# Fermion operators; mode order: site 1 up, site 1 down, site 2 up, site 2 down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
unit = np.eye(2)
c = [reduce(np.kron, [parity] * k + [lower] + [unit] * (3 - k))
     for k in range(4)]
cd = [op.T for op in c]
num = [cd[k] @ c[k] for k in range(4)]
D = num[0] @ num[1] + num[2] @ num[3]
hop = cd[0] @ c[2] + cd[1] @ c[3]
K = (hop + hop.T) / 2
s_plus = cd[0] @ c[1] + cd[2] @ c[3]
s_z = (num[0] - num[1] + num[2] - num[3]) / 2
S2 = s_plus.T @ s_plus + s_z @ (s_z + np.eye(16))
two = np.where(np.isclose(np.diag(sum(num)), 2))[0]
vacuum = np.eye(16)[0]


def mean(op, psi):
    return np.vdot(psi, op @ psi)


def ground(op):
    """Lowest energy and state in the two-electron space."""
    energy, vec = np.linalg.eigh(op[np.ix_(two, two)])
    psi = np.zeros(16)
    psi[two] = vec[:, 0]
    return energy[0], psi


def density_matrices(psi):
    return [np.array([[mean(cd[2*i+s] @ c[2*j+s], psi) for j in range(2)]
                      for i in range(2)]) for s in range(2)]


def determinant(up, down):
    make_up = up[0] * cd[0] + up[1] * cd[2]
    make_down = down[0] * cd[1] + down[1] * cd[3]
    return make_up @ make_down @ vacuum


def dudarev_sites(psi, U):
    n = np.array([np.diag(m).real for m in density_matrices(psi)])
    return U / 2 * np.sum(n - n**2)


def dudarev_pair(psi, U):
    return U / 2 * sum(np.trace(m - m @ m).real
                       for m in density_matrices(psi))


def W(g, U):
    return U * (1 - np.sqrt(np.maximum(0, 1 - g**2))) / 2


def W_search(g, U):
    """Ensemble minimum at fixed g by Legendre transform of exact energies."""
    def negative(lam):
        return -(ground(D - lam * K)[0] + lam * g)
    best = minimize_scalar(negative, bounds=(0, 10), method="bounded",
                           options={"xatol": 1e-10})
    return -U * best.fun, ground(D - best.x * K)[1]


def uhf(U, t):
    """Self-consistent determinant from a spin-polarized start."""
    n_up, n_down = np.array([0.9, 0.1]), np.array([0.1, 0.9])
    for _ in range(3000):
        up = np.linalg.eigh([[U*n_down[0], -t], [-t, U*n_down[1]]])[1][:, 0]
        down = np.linalg.eigh([[U*n_up[0], -t], [-t, U*n_up[1]]])[1][:, 0]
        n_up, n_down = up**2, down**2
    return determinant(up, down)


t, U = 1.0, 6.0
H = -2 * t * K + U * D

# Structure of the two-electron space
covalent = (cd[0] @ cd[3] - cd[1] @ cd[2]) @ vacuum / np.sqrt(2)
ionic = (cd[0] @ cd[1] + cd[2] @ cd[3]) @ vacuum / np.sqrt(2)
assert np.allclose(K @ covalent, ionic) and np.allclose(K @ ionic, covalent)
k_values = np.linalg.eigvalsh(K[np.ix_(two, two)])
assert np.allclose(k_values, [-1, 0, 0, 0, 0, 1])

# Exact ground states against the functional and its minimizer
for u in (0.5, 2.0, 6.0, 20.0):
    e, psi = ground(-2 * t * K + u * D)
    g = mean(K, psi)
    assert abs(u * mean(D, psi) - W(g, u)) < 1e-10
    assert abs(g - 4 * t / np.sqrt(u**2 + 16 * t**2)) < 1e-10
    assert abs(e - (u - np.sqrt(u**2 + 16 * t**2)) / 2) < 1e-10
    assert abs(mean(S2, psi)) < 1e-10
    assert np.allclose([mean(n, psi) for n in num], 0.5)
    na, nb = np.linalg.eigvalsh(density_matrices(psi)[0])
    assert np.allclose([na, nb], [(1 - g) / 2, (1 + g) / 2])
    assert abs(u/2*(np.sqrt(nb)-np.sqrt(na))**2 - u*mean(D, psi)) < 1e-10
    assert abs(dudarev_pair(psi, u) - u * (1 - g**2) / 2) < 1e-10
    assert abs(dudarev_sites(psi, u) - u / 2) < 1e-10

# Attraction selects the other root
_, psi = ground(-2 * t * K - U * D)
g = mean(K, psi)
assert abs(-U*mean(D, psi) + U*(1 + np.sqrt(1 - g**2))/2) < 1e-10

# Lower bound for pure and mixed states, many of them close to the minimum
rng = np.random.default_rng(4)
margins = []
for _ in range(2000):
    rho = np.zeros((16, 16), complex)
    weight = rng.choice([1.0, rng.random()])
    lam = 3 * rng.random()
    for w in (weight, 1 - weight):
        psi = ground(D - lam * K)[1].astype(complex)
        noise = rng.normal(size=6) + 1j * rng.normal(size=6)
        psi[two] += 10**rng.uniform(-4, 1) * noise
        psi /= np.linalg.norm(psi)
        rho += w * np.outer(psi, psi.conj())
    g_abs = abs(np.trace(rho @ hop))
    margins.append(np.trace(rho @ D).real - W(g_abs, 1.0))
assert min(margins) > -1e-11

# Lower bound for determinants, and the Dudarev identity at any filling
det_margins = []
for _ in range(1500):
    a = rng.uniform(0, np.pi / 2)
    b = np.pi / 2 - a + 10**rng.uniform(-4, 0.5) * rng.normal()
    ph = np.exp(1j * 10**rng.uniform(-4, 0.5) * rng.normal(size=2))
    psi = determinant([np.cos(a), ph[0]*np.sin(a)],
                      [np.cos(b), ph[1]*np.sin(b)])
    det_margins.append(mean(D, psi).real - abs(mean(hop, psi))**2 / 2)
    n1 = mean(num[0] + num[1], psi).real
    n2 = 2 - n1
    counted = U * (n1 * (n1 - 1) + n2 * (n2 - 1)) / 2
    hf_energy = U * mean(D, psi).real
    assert abs(dudarev_sites(psi, U) - hf_energy + counted) < 1e-10
    assert abs(dudarev_pair(psi, U)) < 1e-10
assert min(det_margins) > -1e-11

# Self-consistent UHF on both sides of its transition
for u in (1.0, 1.9, 2.1, 4.0, 6.0, 12.0):
    psi = uhf(u, t)
    g = mean(K, psi)
    e = mean(-2 * t * K + u * D, psi)
    g_rule = min(1.0, 2 * t / u)
    e_rule = -2 * t**2 / u if u > 2 * t else -2 * t + u / 2
    assert abs(g - g_rule) < 1e-8 and abs(e - e_rule) < 1e-8
    assert abs(u * mean(D, psi) - u * g**2 / 2) < 1e-8
    assert abs(dudarev_sites(psi, u) - u * g**2 / 2) < 1e-8
    assert abs(mean(S2, psi) / 2 - (1 - g**2) / 2) < 1e-8

# Weak and strong coupling limits
u_weak, u_strong = 0.05, 200.0
g_weak = mean(K, ground(-2 * t * K + u_weak * D)[1])
weak_ratio = (1 - g_weak) / (u_weak**2 / (32 * t**2))
assert abs(weak_ratio - 1) < 1e-3
e_strong = ground(-2 * t * K + u_strong * D)[0]
strong_ratio = e_strong / (-4 * t**2 / u_strong)
assert abs(strong_ratio - 1) < 1e-3
psi_strong = uhf(u_strong, t)
e_uhf_strong = mean(-2 * t * K + u_strong * D, psi_strong)
energy_ratio = e_strong / e_uhf_strong
assert abs(energy_ratio - 2) < 2e-3

# Worked example
e, psi = ground(H)
g = mean(K, psi)
na, nb = np.linalg.eigvalsh(density_matrices(psi)[0])
bonding = np.array([1.0, 1.0]) / np.sqrt(2)
rhf = determinant(bonding, bonding)
broken = uhf(U, t)
e_rhf, e_uhf = mean(H, rhf), mean(H, broken)
assert abs(e_rhf - (-2 * t + U / 2)) < 1e-10
assert e < e_uhf < e_rhf
print(f"hopping t = {t:.1f} eV, repulsion U = {U:.1f} eV")
print(f"exact bond order = {g:.6f}")
print(f"exact double occupancy, both sites = {mean(D, psi):.6f}")
print(f"natural occupations per spin = {nb:.6f}, {na:.6f}")
print(f"exact hopping energy = {-2*t*mean(K, psi):.6f} eV")
print(f"exact interaction energy = {U*mean(D, psi):.6f} eV")
print(f"exact total energy = {e:.6f} eV")
print(f"site Dudarev term, exact density matrix = "
      f"{dudarev_sites(psi, U):.6f} eV")
print(f"two-site Dudarev term, exact density matrix = "
      f"{dudarev_pair(psi, U):.6f} eV")
print(f"RHF bond order = {mean(K, rhf):.6f}")
print(f"RHF interaction energy = {U*mean(D, rhf):.6f} eV")
print(f"RHF total energy = {e_rhf:.6f} eV")
print(f"UHF bond order = {mean(K, broken):.6f}")
print(f"UHF interaction energy = {U*mean(D, broken):.6f} eV")
print(f"UHF total energy = {e_uhf:.6f} eV")
print(f"site Dudarev term, UHF state = {dudarev_sites(broken, U):.6f} eV")
print(f"UHF triplet weight = {mean(S2, broken)/2:.6f}")
print(f"UHF energy minus exact energy = {e_uhf-e:.6f} eV")

print("Functionals at U = %.1f eV, energies in eV\n(RHF: Hartree-Fock expression on the exact, non-idempotent density matrix)" % U)
print("g      exact    UHF      RHF      two-site Dudarev")
for g_set in (0.2, 0.5, 0.8, 0.95):
    w_num, state = W_search(g_set, U)
    assert abs(w_num - W(g_set, U)) < 1e-8
    a = np.arcsin(g_set) / 2
    det = determinant([np.cos(a), np.sin(a)], [np.sin(a), np.cos(a)])
    w_uhf = U * mean(D, det)
    n_site = [np.diag(m) for m in density_matrices(state)]
    w_rhf = U * np.sum(n_site[0] * n_site[1])
    assert abs(w_rhf - U / 2) < 1e-8 and w_num < w_uhf < w_rhf
    print(f"{g_set:.2f}   {w_num:.4f}   {w_uhf:.4f}   {w_rhf:.4f}   "
          f"{dudarev_pair(state, U):.4f}")

print("Ground states at t = %.1f eV, U and energies in eV" % t)
print("U      g exact  g UHF    E exact   E UHF")
for u in (1.0, 4.0, 6.0, 12.0):
    h = -2 * t * K + u * D
    e_u, exact_u = ground(h)
    det_u = uhf(u, t)
    print(f"{u:4.1f}   {mean(K, exact_u):.4f}   {mean(K, det_u):.4f}   "
          f"{e_u:.4f}   {mean(h, det_u):.4f}")

print(f"weak coupling, U = {u_weak:.2f} eV: (1-g)/(U^2/32t^2) = "
      f"{weak_ratio:.5f}")
print(f"strong coupling, U = {u_strong:.0f} eV: E/(-4t^2/U) = "
      f"{strong_ratio:.5f}")
print(f"strong coupling, exact E / UHF E = {energy_ratio:.5f}")
print("all good")
```

It prints:

```
hopping t = 1.0 eV, repulsion U = 6.0 eV
exact bond order = 0.554700
exact double occupancy, both sites = 0.083975
natural occupations per spin = 0.777350, 0.222650
exact hopping energy = -1.109400 eV
exact interaction energy = 0.503849 eV
exact total energy = -0.605551 eV
site Dudarev term, exact density matrix = 3.000000 eV
two-site Dudarev term, exact density matrix = 2.076923 eV
RHF bond order = 1.000000
RHF interaction energy = 3.000000 eV
RHF total energy = 1.000000 eV
UHF bond order = 0.333333
UHF interaction energy = 0.333333 eV
UHF total energy = -0.333333 eV
site Dudarev term, UHF state = 0.333333 eV
UHF triplet weight = 0.444444
UHF energy minus exact energy = 0.272218 eV
Functionals at U = 6.0 eV, energies in eV
(RHF: Hartree-Fock expression on the exact, non-idempotent density matrix)
g      exact    UHF      RHF      two-site Dudarev
0.20   0.0606   0.1200   3.0000   2.8800
0.50   0.4019   0.7500   3.0000   2.2500
0.80   1.2000   1.9200   3.0000   1.0800
0.95   2.0633   2.7075   3.0000   0.2925
Ground states at t = 1.0 eV, U and energies in eV
U      g exact  g UHF    E exact   E UHF
 1.0   0.9701   1.0000   -1.5616   -1.5000
 4.0   0.7071   0.5000   -0.8284   -0.5000
 6.0   0.5547   0.3333   -0.6056   -0.3333
12.0   0.3162   0.1667   -0.3246   -0.1667
weak coupling, U = 0.05 eV: (1-g)/(U^2/32t^2) = 0.99988
strong coupling, U = 200 eV: E/(-4t^2/U) = 0.99990
strong coupling, exact E / UHF E = 1.99980
all good
```
